# Peak-field reduction by a lightly doped drain

**Statement.** An n-channel transistor operates in saturation with an excess drain voltage $V=V_{DS}-V_{Dsat}>0$. In the channel the field rises with the characteristic length $l$ up to the drain junction. In the drain, of uniform donor density $N$ and permittivity $\varepsilon$, it falls linearly. The peak field at the junction is

$$E_m=\frac{qNl}{\varepsilon}\left(\sqrt{1+\frac{2\varepsilon V}{qNl^2}}-1\right).$$

With the same $l$ and $V$, a drain of unlimited doping has the peak $V/l$. The lightly doped drain lowers it by the factor

$$R=\frac{E_m}{V/l}=\frac{2}{1+\sqrt{1+2v}},\qquad v=\frac{\varepsilon V}{qNl^2}.$$

**Premises.** The peak field satisfies $E_m\gg E_{sat}$, where $E_{sat}$ is the field at which saturation begins. Mobile charge in the depleted part of the drain is neglected. The drain is longer than its depleted part, and its neutral remainder is an equipotential at $V_{DS}$.

**Conventions.** The source is at zero potential, $q>0$ is the elementary charge, and $y$ runs from source to drain. The saturation point is $y=0$, where the channel potential $\varphi$ equals $V_{Dsat}$. The symbol $E=d\varphi/dy$ denotes a positive magnitude, so the $y$ component of the field vector is $-E$.

The proof follows as a chain of problems. The first three give the two parts of the field profile, the fourth joins them, and the next three derive the error, the reduction and the limits on doping. The last applies the result.

## Problem 1. The characteristic length

A silicon layer of depth $d$ lies under a gate oxide of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$. The lateral field is uniform over the depth, and no flux leaves through the bottom. The acceptor density $N_A$ and the mobile electron charge per area, of magnitude $Q_m$, are constant for $y\ge 0$. The voltage across the oxide is $V_G'-\varphi$ with constant $V_G'$, and $dE/dy=0$ at $y=0$. Find the equation for the field.

**Solution.** The result is

$$\frac{dE}{dy}=\frac{\varphi-V_{Dsat}}{l^2},\qquad l=\sqrt{\frac{\varepsilon\,d\,t_{ox}}{\varepsilon_{ox}}}.$$

*Proof.* Apply Gauss's law to a slice of the layer between $y$ and $y+\delta y$, per unit width. The outward flux of displacement through the two side faces is $-\varepsilon d\,[E(y+\delta y)-E(y)]$. The oxide field points into the silicon for $V_G'>\varphi$, so the top face contributes $-(\varepsilon_{ox}/t_{ox})(V_G'-\varphi)\,\delta y$. The enclosed charge is $-(qN_Ad+Q_m)\,\delta y$. Division by $-\delta y$ and the limit $\delta y\to0$ give

$$\varepsilon d\,\frac{dE}{dy}+\frac{\varepsilon_{ox}}{t_{ox}}(V_G'-\varphi)=qN_Ad+Q_m .$$

At $y=0$ the first term vanishes and $\varphi=V_{Dsat}$, hence

$$\frac{\varepsilon_{ox}}{t_{ox}}(V_G'-V_{Dsat})=qN_Ad+Q_m .$$

Subtracting the second equation from the first removes the constant charges and leaves

$$\varepsilon d\,\frac{dE}{dy}=\frac{\varepsilon_{ox}}{t_{ox}}(\varphi-V_{Dsat}).$$

Division by $\varepsilon d$ gives the stated equation. $\blacksquare$

## Problem 2. Voltage across the saturated channel

The field starts at $E(0)=E_{sat}$ and reaches $E_m$ at the drain junction. Find the voltage $V_1$ across this region and its length $L_s$.

**Solution.** The results are

$$V_1=l\sqrt{E_m^2-E_{sat}^2},\qquad L_s=l\,\operatorname{arcosh}\frac{E_m}{E_{sat}}.$$

*Proof.* Put $\psi=\varphi-V_{Dsat}$. Since $E=d\psi/dy$, the equation of Problem 1 becomes $\psi''=\psi/l^2$. The conditions $\psi(0)=0$ and $\psi'(0)=E_{sat}$ select

$$\psi(y)=lE_{sat}\sinh\frac yl,\qquad E(y)=E_{sat}\cosh\frac yl .$$

The identity $\cosh^2-\sinh^2=1$ eliminates $y$:

$$E^2-\frac{\psi^2}{l^2}=E_{sat}^2 .$$

At the junction $E=E_m$ and $\psi=V_1>0$, which gives the voltage. Inverting the hyperbolic cosine at $y=L_s$ gives the length. $\blacksquare$

For $E_m\gg E_{sat}$ the square root tends to $E_m$, and the channel part of the voltage becomes $V_1=lE_m$.

## Problem 3. Voltage across the depleted drain

Let $x$ measure the distance from the junction into the drain. The depleted drain holds the charge density $qN$, and its field has a lateral component alone. Find the depleted length $w$ and the voltage $V_2$ across it in terms of the peak field.

**Solution.** The results are

$$w=\frac{\varepsilon E_m}{qN},\qquad V_2=\frac{\varepsilon E_m^2}{2qN}.$$

*Proof.* The field component along $x$ is $-E$. Gauss's law therefore reads $-\varepsilon\,dE/dx=qN$. The permittivity is the same on both sides of the junction and the junction carries no sheet charge, so the field is continuous there and $E(0)=E_m$. Integration gives

$$E(x)=E_m-\frac{qN}{\varepsilon}x .$$

This field vanishes at $x=w$. The voltage is the area of the triangle under $E(x)$, namely $V_2=\tfrac12E_mw$, and inserting $w$ gives the second result. $\blacksquare$

## Problem 4. The peak field

The neutral remainder of the drain is an equipotential. Combine the two voltages and solve for the peak field when $E_m\gg E_{sat}$.

**Solution.** The peak field is the expression in the opening statement.

*Proof.* The excess voltage is the sum $V=V_1+V_2$. With $V_1=lE_m$ from Problem 2 and $V_2$ from Problem 3,

$$V=lE_m+\frac{\varepsilon E_m^2}{2qN}.$$

Define the field scale $E_N=qNl/\varepsilon$ and the ratio $u=E_m/E_N$. Then $lE_m=lE_Nu$ and $V_2=\tfrac12lE_Nu^2$. Division of the voltage balance by $lE_N=qNl^2/\varepsilon$ gives

$$u+\frac{u^2}{2}=v,\qquad v=\frac{\varepsilon V}{qNl^2}.$$

Completing the square gives $(1+u)^2=1+2v$. A positive field requires the positive root, so

$$u=\sqrt{1+2v}-1 .$$

Multiplication by $E_N$ gives $E_m$. $\blacksquare$

The ratio $u$ has a second meaning. Problem 3 gives $w=\varepsilon E_m/(qN)=lu$, so $u$ is the depleted drain length in units of $l$.

## Problem 5. Error from dropping the saturation field

Let $E_*$ be the peak field when $E_{sat}$ is kept, and let $E_m$ be the value from Problem 4. Assume $V\ge\varepsilon E_{sat}^2/(2qN)$, so that the balance has a root $E_*\ge E_{sat}$. Bound the difference between the two fields.

**Solution.** The bounds are

$$0\le\frac{E_*-E_m}{E_m}\le\frac{(E_{sat}/E_m)^2}{1+E_m/E_N}.$$

*Proof.* Let $g(E)=lE+\varepsilon E^2/(2qN)$, which increases for $E>0$. Problem 4 gives $g(E_m)=V$. The complete balance is

$$V=l\sqrt{E_*^2-E_{sat}^2}+\frac{\varepsilon E_*^2}{2qN},$$

and therefore

$$g(E_*)-g(E_m)=l\left(E_*-\sqrt{E_*^2-E_{sat}^2}\right)=\frac{lE_{sat}^2}{E_*+\sqrt{E_*^2-E_{sat}^2}} .$$

The right side is positive, so $E_*>E_m$. It is at most $lE_{sat}^2/E_*$, which is less than $lE_{sat}^2/E_m$.

Between $E_m$ and $E_*$ the derivative satisfies $g'(E)\ge l+\varepsilon E_m/(qN)=l(1+E_m/E_N)$. By the mean value theorem,

$$E_*-E_m\le\frac{E_{sat}^2/E_m}{1+E_m/E_N}.$$

Division by $E_m$ completes the proof. $\blacksquare$

## Problem 6. Reduction factor and doping

Keep $l$ and $V$ fixed. Find the reduction relative to a drain of unlimited doping, the dependence on $N$, and the doping that produces a chosen factor $R$ with $0<R<1$.

**Solution.** The results are

$$R=\frac{2}{1+\sqrt{1+2v}},\qquad \frac{d\ln E_m}{d\ln N}=\frac{u}{2(1+u)},\qquad N=\frac{\varepsilon V}{ql^2}\,\frac{R^2}{2(1-R)} .$$

*Proof.* As $N\to\infty$, $V_2$ vanishes at fixed $E_m$ and the voltage balance gives $E_m\to V/l$. For finite doping, $V/l=E_Nv$, hence

$$R=\frac uv=\frac{\sqrt{1+2v}-1}{v}.$$

Multiplying numerator and denominator by $\sqrt{1+2v}+1$ gives the first result. Since $V_1=lE_m$, the same factor is the share of the excess voltage carried by the channel: $R=V_1/V$. The drain carries the share $1-R$.

For the dependence on doping, differentiate the voltage balance at constant $V$:

$$0=\left(l+\frac{\varepsilon E_m}{qN}\right)dE_m-\frac{\varepsilon E_m^2}{2qN^2}\,dN .$$

With $\varepsilon E_m/(qN)=lu$ this becomes $(1+u)\,dE_m/E_m=\tfrac12u\,dN/N$, which is the second result. The exponent is positive and less than $1/2$. Lower doping therefore lowers the peak field, by less than a square-root law.

For the third result, solve $\sqrt{1+2v}=2/R-1$. Squaring gives $v=2(1-R)/R^2$, and the definition of $v$ gives $N$. $\blacksquare$

A halved peak corresponds to $R=1/2$ and $v=4$, so it requires $N=\varepsilon V/(4ql^2)$.

## Problem 7. Finite drain length and mobile charge

The lightly doped drain has length $L_D$. Find the lowest doping for which its depleted part fits inside it, and the peak field at that doping. Then find the change made by a constant density $n<N$ of electrons in the depleted drain.

**Solution.** The depleted part fits if $N\ge N_{min}$, where

$$N_{min}=\frac{\varepsilon V}{q\left(lL_D+L_D^2/2\right)},\qquad E_m(N_{min})=\frac{V}{l+L_D/2}.$$

The mobile electrons replace $N$ by $N-n$ in the results for the peak field and the depleted length.

*Proof.* Problem 4 gives $w=lu$ and $v=u+u^2/2$. This function increases with $u$, so $w\le L_D$ is equivalent to

$$v\le\frac{L_D}{l}+\frac{L_D^2}{2l^2}.$$

Inserting $v=\varepsilon V/(qNl^2)$ and solving for $N$ gives the lower bound. At equality $w=L_D$, and Problem 3 gives $E_m=qN_{min}L_D/\varepsilon$, which is the stated field.

With mobile electrons the charge density in Problem 3 is $q(N-n)$. It is still constant and positive, so every later step holds with $N-n$ in place of $N$. Problem 6 shows that this replacement lowers the peak field. $\blacksquare$

By Problem 6 the peak field increases with $N$. Hence $V/(l+L_D/2)$ is the lowest peak field that the drain length $L_D$ permits under the stated premises.

## Problem 8. A 12 V drain-extended transistor

A model drain-extended transistor operates at $V_{DS}=$ 12 V with a drain doping of 5 × 10¹⁶ cm$^{-3}$. The remaining parameters are assumed:

| Assumed parameter | Value |
|---|---|
| saturation voltage $V_{Dsat}$ | 2 V |
| relative permittivity of the semiconductor | 11.7 |
| relative permittivity of the oxide | 3.9 |
| oxide thickness $t_{ox}$ | 15 nm |
| layer depth $d$ | 200 nm |
| saturation field $E_{sat}$ | 4 × 10⁴ V/cm |
| length of the lightly doped drain $L_D$ | 1000 nm |
| channel length | 800 nm |
| drain current per width $J$ | 2 A/m |
| electron velocity $v_e$ in the depleted drain | 10⁷ cm/s |

Find the peak field and its reduction, and check the premises.

**Solution.** The peak field is 3.27 × 10⁵ V/cm. A drain of unlimited doping would give 1.05 × 10⁶ V/cm, so the reduction factor is $R=$ 0.310.

*Calculation.* The excess voltage is $V=$ 10 V. Problem 1 gives $l=$ 94.9 nm. The field scale is $E_N=qNl/\varepsilon=$ 7.34 × 10⁴ V/cm, and the voltage parameter is $v=$ 14.4. Then

$$u=\sqrt{1+2v}-1$$

equals 4.45, and $E_m=E_Nu$ gives the stated peak. The channel carries $V_1=lE_m=$ 3.10 V, and the depleted drain carries $V_2=$ 6.90 V.

*Checks of the premises.*

- **Saturation field.** The ratio $E_m/E_{sat}$ is 8.17. Problem 5 bounds the relative error of the peak field by 0.00275. Solving the complete balance gives $E_*=$ 3.271 × 10⁵ V/cm, a relative difference of 0.00138.
- **Channel length.** With $E_*$ as the peak field, the saturated region is 265 nm long and fits into the channel.
- **Incomplete depletion.** The depleted part of the drain is 422 nm long, which is less than $L_D$. The lowest permitted doping is $N_{min}=$ 1.09 × 10¹⁶ cm$^{-3}$, which lies below the given doping.
- **Mobile charge.** Current spread over the depth $d$ at constant velocity has the electron density $n=J/(qv_ed)=$ 6.24 × 10¹⁴ cm$^{-3}$, a fraction 0.0125 of the doping. Replacing $N$ by $N-n$ changes the peak field to 3.250 × 10⁵ V/cm, a relative decrease of 0.00512.

The effect of doping at the same $l$, $V$ and $L_D$ follows from the same formulas:

| Doping (cm$^{-3}$) | $E_m$ (V/cm) | $R$ | $w$ (nm) |
|---|---|---|---|
| 2.50 × 10¹⁶ | 2.44 × 10⁵ | 0.231 | 631 |
| 5 × 10¹⁶ | 3.27 × 10⁵ | 0.310 | 422 |
| 1.00 × 10¹⁷ | 4.28 × 10⁵ | 0.406 | 277 |

All three depleted lengths are shorter than the drain. Lower doping reduces the peak field and lengthens the depleted part. At the given doping the local exponent $d\ln E_m/d\ln N$ is 0.408. The doping that halves the peak of the unlimited-doping case is 1.80 × 10¹⁷ cm$^{-3}$. The given doping lies below this value, in agreement with $R<1/2$. These values belong to the model defined by the assumed parameters.